# Peak field of a lightly doped drain: what makes a plateau: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Peak lateral field of a MOS transistor with and without a lightly doped drain.

Result under test: a drop V across an exponential field of decay length l has
peak field V/l; a constant-field plateau of length L lowers it to V/(l+L).
u(x): potential above the saturation point; E = du/dx; n+ drain at the right.
Under the gate u'' = u/l^2 - q N/eps_s, N = extra positive fixed charge density.
Internal units: nm and V; 1 V/nm = 1e4 kV/cm. Densities are in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1

KV_CM = 1e4                      # kV/cm in one V/nm
drain_voltage, saturation_voltage = 5.0, 2.0
V = drain_voltage - saturation_voltage
l, L = 100.0, 100.0
eps_si, eps_ox = 11.7, 3.9
junction_depth = 200.0
oxide_thickness = l**2 * eps_ox / (eps_si * junction_depth)
# potential curvature (V/nm^2) per unit density (cm^-3)
curvature = const.e / (const.epsilon_0 * eps_si) * 1e9 * 1e-21

peak_plain = V / l
peak_ldd = V / (l + L)

# Finite-difference Poisson solution, channel 2000 nm long
h = 0.1
channel_nodes = 20000
plateau_x = np.arange(int(round(L / h)) + 1) * h


def poisson_field(extra_density):
    """Field on all nodes; extra_density starts at the end of the channel."""
    density = np.concatenate([np.zeros(channel_nodes), extra_density])
    density[channel_nodes] *= 0.5          # mean value at the doping step
    m = len(density) - 2
    bands = np.ones((3, m))
    bands[1] = -2 - (h / l)**2
    rhs = -h**2 * curvature * density[1:-1]
    rhs[-1] -= V
    u = np.concatenate([[0.0], solve_banded((1, 1), bands, rhs), [V]])
    return np.gradient(u, h, edge_order=2)


def peak(extra_density):
    return np.max(np.abs(poisson_field(extra_density)))


fd_plain = peak(np.zeros(1))
graded = peak_ldd * (l + plateau_x) / (l**2 * curvature)
field_ldd = poisson_field(graded)
fd_ldd = np.max(field_ldd)
plateau_field = field_ldd[channel_nodes:]
fd_undoped = peak(np.zeros_like(plateau_x))
# tolerance 1e-3: the field at a doping step has an error of order h/l
assert abs(fd_plain / peak_plain - 1) < 1e-3
assert abs(fd_ldd / peak_ldd - 1) < 1e-3
assert np.ptp(plateau_field) < 1e-3 * peak_ldd
assert abs(fd_undoped / peak_plain - 1) < 1e-3

# No doping profile in the added region can beat the plateau
rng = np.random.default_rng(4)
random_peaks = []
for _ in range(40):
    steps = np.repeat(rng.uniform(0, 3e17, 10), len(plateau_x) // 10)
    random_peaks.append(peak(np.append(steps, steps[-1])))
assert min(random_peaks) > peak_ldd * (1 - 1e-3)
best = minimize_scalar(lambda n: peak(n * 1e17 * np.ones_like(plateau_x)),
                       bounds=(0.1, 5), method="bounded")
assert best.fun > peak_ldd * (1 - 1e-3)

# Finite saturation field: formula against integration of u'' = u/l^2
E_s = 40 / KV_CM
plain_sat = np.hypot(E_s, V / l)
ldd_sat = brentq(lambda E: l * np.sqrt(E**2 - E_s**2) + E * L - V, E_s, V / l)


def channel_until(event):
    event.terminal = True
    run = solve_ivp(lambda x, y: [y[1], y[0] / l**2], (0, 2000), [0, E_s],
                    events=event, rtol=1e-10, atol=1e-13)
    return run.t_events[0][0], run.y_events[0][0]


length_plain, end_plain = channel_until(lambda x, y: y[0] - V)
length_ldd, end_ldd = channel_until(lambda x, y: y[0] + y[1] * L - V)
assert abs(end_plain[1] / plain_sat - 1) < 1e-6
assert abs(end_ldd[1] / ldd_sat - 1) < 1e-6

# Local impact ionization, alpha = A exp(-B/E)
A = 7e5 * 1e-7                   # 1/nm
B = 1.2e6 * 1e-7                 # V/nm
ion_plain = A * l * exp1(B / peak_plain)
ion_ldd = A * l * exp1(B / peak_ldd) + A * L * np.exp(-B / peak_ldd)


def profile(x, E_m):
    return E_m * np.exp(min(x, 0.0) / l)


def ionization_sum(E_m, end):
    tail = quad(lambda x: A * np.exp(-B / profile(x, E_m)), -500, 0)[0]
    flat = quad(lambda x: A * np.exp(-B / profile(x, E_m)), 0, end)[0]
    return tail + flat


assert abs(ionization_sum(peak_plain, 0) / ion_plain - 1) < 1e-5
assert abs(ionization_sum(peak_ldd, L) / ion_ldd - 1) < 1e-5

# Heating field F lags behind E: lam dF/dx = E - F
lam = 65.0
heat_plain = peak_plain * l / (l + lam)
heat_ldd = peak_ldd * (1 - lam / (l + lam) * np.exp(-L / lam))


def lagged_field(E_m, end):
    run = solve_ivp(lambda x, F: (profile(x, E_m) - F) / lam, (-2000, end),
                    [0.0], max_step=2.0, rtol=1e-8, atol=1e-12)
    return run.y[0, -1]


assert abs(lagged_field(peak_plain, 0) / heat_plain - 1) < 1e-4
assert abs(lagged_field(peak_ldd, L) / heat_ldd - 1) < 1e-4
rate_ratio = np.exp(B / heat_ldd - B / heat_plain)

# Slowest lateral mode of the slab: oxide above, no vertical field at bottom
z = brentq(lambda t: t * np.tan(t) - (junction_depth / l)**2, 1e-6, 1.5707)
l_slab = junction_depth / z
cells = 800
d = junction_depth / cells
robin = eps_si / eps_ox * oxide_thickness
diagonal = np.full(cells, 2 / d**2)
diagonal[0] = 1 / d**2 + 1 / (d * (robin + d / 2))
diagonal[-1] = 1 / d**2
k2 = eigh_tridiagonal(diagonal, np.full(cells - 1, -1 / d**2),
                      eigvals_only=True, select="i", select_range=(0, 0))[0]
assert abs(1 / np.sqrt(k2) / l_slab - 1) < 1e-4

# Band-to-band tunnelling exponent in a uniform field (SI units)
gap = 1.12 * const.e
mass = 0.2 * const.m_e
force = const.e * peak_plain * 1e9
tunnel = 4 * np.sqrt(2 * mass) * gap**1.5 / (3 * const.hbar * force)
width = gap / force
wkb = 2 * width * quad(lambda s: np.sqrt(2 * mass * gap * (1 - s)), 0, 1)[0]
assert abs(wkb / const.hbar / tunnel - 1) < 1e-6

# Other reading: exponential tail cut off after one decay length
cut = l * (1 - np.exp(-1))
cut_plain, cut_ldd = V / cut, V / (cut + L)
assert abs(quad(lambda x: profile(x, cut_plain), -l, 0)[0] - V) < 1e-9


def show(label, value, unit="", digits=1):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Drain voltage", drain_voltage, "V")
show("Voltage at saturation point", saturation_voltage, "V")
show("Drop V beyond saturation point", V, "V")
show("Decay length l", l, "nm")
show("Plateau length L", L, "nm")
show("Junction depth", junction_depth, "nm")
show("Relative permittivity, silicon", eps_si)
show("Relative permittivity, oxide", eps_ox)
show("Oxide thickness from l", oxide_thickness, "nm")
show("Peak field, conventional, V/l", peak_plain * KV_CM, "kV/cm")
show("Peak field, plateau, V/(l+L)", peak_ldd * KV_CM, "kV/cm")
show("Ratio of peak fields", peak_plain / peak_ldd, "", 3)
show("Drop in exponential part, with plateau", peak_ldd * l, "V", 2)
show("Drop in plateau", peak_ldd * L, "V", 2)
show("Poisson peak, conventional", fd_plain * KV_CM, "kV/cm", 2)
show("Poisson peak, graded plateau", fd_ldd * KV_CM, "kV/cm", 2)
show("Poisson peak, added region doped like channel", fd_undoped * KV_CM, "kV/cm", 2)
print(f"Extra density at plateau start: {graded[0]:.2e} cm^-3")
print(f"Extra density at plateau end: {graded[-1]:.2e} cm^-3")
print(f"Best uniform extra density: {best.x * 1e17:.2e} cm^-3")
show("Peak at best uniform density", best.fun * KV_CM, "kV/cm")
show("Lowest peak of 40 random profiles", min(random_peaks) * KV_CM, "kV/cm")
show("Saturation field (rough)", E_s * KV_CM, "kV/cm")
show("Peak with it, conventional", plain_sat * KV_CM, "kV/cm")
show("Peak with it, plateau", ldd_sat * KV_CM, "kV/cm")
show("Ratio with saturation field", plain_sat / ldd_sat, "", 3)
show("High-field channel length, conventional", length_plain, "nm")
show("High-field channel length, before plateau", length_ldd, "nm")
print(f"Ionization A (rough): {A * 1e7:.1e} 1/cm")
print(f"Ionization B (rough): {B * 1e7:.1e} V/cm")
show("Local ionizations per electron, conventional", ion_plain, "", 5)
show("Local ionizations per electron, plateau", ion_ldd, "", 5)
show("Ratio of local ionizations", ion_plain / ion_ldd)
show("Energy relaxation length (rough)", lam, "nm")
show("Heating field at drain, conventional", heat_plain * KV_CM, "kV/cm")
show("Heating field at drain, plateau", heat_ldd * KV_CM, "kV/cm")
show("Ratio of heating fields", heat_plain / heat_ldd, "", 2)
show("Ratio of alpha at the heating fields", rate_ratio)
show("Slab-mode decay length", l_slab, "nm")
show("Slowest slab mode alone (not the peak), conventional", V / l_slab * KV_CM, "kV/cm")
show("Slowest slab mode alone (not the peak), plateau", V / (l_slab + L) * KV_CM, "kV/cm")
show("Ratio for slowest slab mode alone", 1 + L / l_slab, "", 2)
show("Band gap (rough)", gap / const.e, "eV", 2)
show("Tunnelling mass (rough)", mass / const.m_e, "electron masses")
show("Tunnelling exponent at conventional peak", tunnel)
show("Cut-off tail: peak, conventional", cut_plain * KV_CM, "kV/cm")
show("Cut-off tail: peak, plateau", cut_ldd * KV_CM, "kV/cm")
show("Cut-off tail: ratio", cut_plain / cut_ldd, "", 2)
print("PASS")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 149, in <module>
    assert abs(wkb / const.hbar / tunnel - 1) < 1e-6
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program's numerical integration, not in the tunnelling formula. The integrand was a momentum in SI units, of order 1e-25, far below the integrator's default absolute error limit, so it accepted its first coarse estimate, which is not accurate to 1e-6 near the square-root end point of the barrier. The dimensional factor is now taken outside, and the integral is done over the dimensionless barrier shape. The tested quantity, its tolerance and all other tests are unchanged.

Repair:

```diff
@@ -145,7 +145,11 @@
 force = const.e * peak_plain * 1e9
 tunnel = 4 * np.sqrt(2 * mass) * gap**1.5 / (3 * const.hbar * force)
+# twice the decay constant summed over the barrier; the integral is kept
+# dimensionless so that the integrator's absolute error limit is meaningful
 width = gap / force
-wkb = 2 * width * quad(lambda s: np.sqrt(2 * mass * gap * (1 - s)), 0, 1)[0]
-assert abs(wkb / const.hbar / tunnel - 1) < 1e-6
+decay_at_entry = np.sqrt(2 * mass * gap) / const.hbar
+barrier_shape = quad(lambda s: np.sqrt(1 - s), 0, 1)[0]
+wkb = 2 * width * decay_at_entry * barrier_shape
+assert abs(wkb / tunnel - 1) < 1e-6
 
 # Other reading: exponential tail cut off after one decay length
```

The mended program passes:

```
Drain voltage: 5.0 V
Voltage at saturation point: 2.0 V
Drop V beyond saturation point: 3.0 V
Decay length l: 100.0 nm
Plateau length L: 100.0 nm
Junction depth: 200.0 nm
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Oxide thickness from l: 16.7 nm
Peak field, conventional, V/l: 300.0 kV/cm
Peak field, plateau, V/(l+L): 150.0 kV/cm
Ratio of peak fields: 2.000
Drop in exponential part, with plateau: 1.50 V
Drop in plateau: 1.50 V
Poisson peak, conventional: 300.00 kV/cm
Poisson peak, graded plateau: 150.00 kV/cm
Poisson peak, added region doped like channel: 300.00 kV/cm
Extra density at plateau start: 9.70e+16 cm^-3
Extra density at plateau end: 1.94e+17 cm^-3
Best uniform extra density: 1.47e+17 cm^-3
Peak at best uniform density: 155.9 kV/cm
Lowest peak of 40 random profiles: 157.4 kV/cm
Saturation field (rough): 40.0 kV/cm
Peak with it, conventional: 302.7 kV/cm
Peak with it, plateau: 152.7 kV/cm
Ratio with saturation field: 1.982
High-field channel length, conventional: 271.2 nm
High-field channel length, before plateau: 201.5 nm
Ionization A (rough): 7.0e+05 1/cm
Ionization B (rough): 1.2e+06 V/cm
Local ionizations per electron, conventional: 0.02646
Local ionizations per electron, plateau: 0.00261
Ratio of local ionizations: 10.1
Energy relaxation length (rough): 65.0 nm
Heating field at drain, conventional: 181.8 kV/cm
Heating field at drain, plateau: 137.3 kV/cm
Ratio of heating fields: 1.32
Ratio of alpha at the heating fields: 8.5
Slab-mode decay length: 158.2 nm
Slowest slab mode alone (not the peak), conventional: 189.7 kV/cm
Slowest slab mode alone (not the peak), plateau: 116.2 kV/cm
Ratio for slowest slab mode alone: 1.63
Band gap (rough): 1.12 eV
Tunnelling mass (rough): 0.2 electron masses
Tunnelling exponent at conventional peak: 120.7
Cut-off tail: peak, conventional: 474.6 kV/cm
Cut-off tail: peak, plateau: 183.8 kV/cm
Cut-off tail: ratio: 2.58
PASS
```
